\section*{Adiabatic connection for the xc action: limits and scaling}

\paragraph{Contour.}
Take two nonrelativistic electrons in atomic units, $H_\lambda=T+v(\mathbf r_1,t)+v(\mathbf r_2,t)+\lambda W$, with $W=1/r_{12}$. The contour $C$ runs from $0$ to $t_f$, back, then to $-i\beta$. This prepares a thermal state; $\beta\to\infty$ selects the ground state, assumed nondegenerate. A box, removed last, keeps traces finite. Assume the contour density $n$ fixes $v$, smoothly in $\lambda$, up to a function of time. Define
\begin{equation}
A_\lambda[n]=\int_C dt\int d^3r\,nv-i\ln\mathrm{Tr}\,\mathcal T_C\,e^{-i\int_C dt\,H_\lambda}.
\end{equation}
Variations of $v$ cancel between the terms, so $dA_\lambda/d\lambda=-\int_C dt\,\langle W\rangle_\lambda$ at fixed $n$, with contour-ordered averages. With the Hartree energy $E_H$,
\begin{equation}
A_{xc}\equiv A_0-A_1-\int_C dt\,E_H=\int_0^1d\lambda\int_C dt\,\bigl(\langle W\rangle_\lambda-E_H\bigr).
\end{equation}
Static densities give $A_{xc}=-i\beta F_{xc}$, where $F_{xc}=\int_0^1d\lambda\,(\langle W\rangle_\lambda-E_H)$ becomes the ground-state formula as $\beta\to\infty$.

\paragraph{Scaling.}
For nuclear charge $Z$, measure lengths in $1/Z$ and times in $1/Z^2$. Kinetic energy scales as $Z^2$ and repulsion as $Z$, leaving the parameters $g=1/Z$, $b=Z^2\beta$ and a scaled driving rate $y$. In scaled variables,
\begin{equation}
f\equiv F_{xc}/Z^2=\int_0^g dg'\,\bigl(\langle W\rangle_{g'}-E_H\bigr).
\end{equation}
Assume the model density $n=2\rho$, $\rho=e^{-2r}/\pi$, the ion's $Z\to\infty$ shape. Plain brackets average over $\rho(r_1)\rho(r_2)$. With $u$ the Coulomb potential of $\rho$, $\langle W\rangle=\langle u\rangle=5/8$, $E_H=5/4$ and $\langle\delta(\mathbf r_{12})\rangle=1/(8\pi)$.

\paragraph{Coupling ($b=\infty$).}
The operator $V=W-u(r_1)-u(r_2)+5/8$ averages to zero over either electron. It therefore creates double excitations alone and preserves the density at first order. Perturbation theory in $gV$ gives
\begin{equation}
f\simeq-\tfrac58g-K_0g^2,\qquad K_0=\sum_k\frac{|W_{k0}|^2}{\Delta_k},
\end{equation}
over doubly excited hydrogenic states, with excitation energies $\Delta_k\ge3/4$. Estimate the unrestricted sum by Ritz's method with $(r_1+r_2)^a(r_1-r_2)^{2j}r_{12}^l\,e^{-r_1-r_2}$, $0\le a,l\le2$, $j=0,1$. Subtracting the single excitations by radial quadrature gives $K_0\approx0.0466$.

For $g\to\infty$, Seidl's strictly correlated solution places the electrons oppositely at radii $r$ and $p(r)$, whose enclosed probabilities sum to one. With $d=r+p$, force balance requires $v'=g/d^2$. The potential-energy Hessian then has nonzero eigenvalues $g\omega_\parallel^2$ and, twice, $g\omega_\perp^2$:
\begin{equation}
\omega_\parallel^2=\frac{2(|p'|+1/|p'|)}{d^3},\qquad\omega_\perp^2=\frac{r/p+p/r}{d^3}.
\end{equation}
Adding zero-point energy,
\begin{equation}
f\simeq w_\infty g+\langle\tfrac12\omega_\parallel+\omega_\perp\rangle\sqrt g=-0.911\,g+0.586\sqrt g,
\end{equation}
where $w_\infty=\langle1/d\rangle-5/4$. The weak-coupling integrand $-5/8-2K_0g$ reaches $w_\infty$ at $g_*\approx3.1$, so every $Z\ge1$ lies on the weak side.

\paragraph{Temperature.}
For $b\to\infty$, stationarity in $v$ lets Boltzmann factors enter, to first order, at the ground-state potential:
\begin{equation}
f(b)-f(\infty)\simeq-\frac1b\sum_j\bigl(e^{-b\epsilon_j(g)}-e^{-b\epsilon_j(0)}\bigr).
\end{equation}
Here $\epsilon_j(g)$ are the lowest excitation energies at fixed density. The gap $\epsilon_1(0)=3/8$ sets the crossover $b_*=8/3$.

For $b\to0$, the classical weight $e^{-bgV}$ preserves the density at first order, and free-particle exchange multiplies it by $1-\frac12e^{-r_{12}^2/b}$. Hence $\langle W\rangle_g\simeq5/8-b/8-bg\langle V^2\rangle$ and
\begin{equation}
f\simeq-\tfrac58g-b\bigl(\tfrac18g+\tfrac12\langle V^2\rangle g^2\bigr),
\end{equation}
with $\langle V^2\rangle=\langle W^2\rangle-2\langle u^2\rangle+\langle u\rangle^2=0.205$.

\paragraph{Driving ($b=\infty$, small $g$).}
Let the density breathe as $\ell^{-3}n(r/\ell)$, with $\ell(t)$ starting smoothly from one. Substituting
\begin{equation}
\Psi=\ell^{-3}e^{i\dot\ell(r_1^2+r_2^2)/2\ell}\,\Phi(\mathbf r_1/\ell,\mathbf r_2/\ell,\sigma),\qquad d\sigma=dt/\ell^2,
\end{equation}
makes the density static and the coupling $g\ell$; $v$ absorbs an added harmonic potential. By Kubo's formula, $\langle W\rangle_\Phi$ responds to $g\ell$ through the retarded kernel $-2\sum_k|W_{k0}|^2\sin\Delta_k\sigma$, with Laplace transform $-2K(y)$:
\begin{equation}
K(y)=\sum_k\frac{|W_{k0}|^2\Delta_k}{\Delta_k^2+y^2}=K_0-y^2\sum_k\frac{|W_{k0}|^2}{\Delta_k^3}+O(y^4).
\end{equation}
Slow driving thus reproduces static correlation. For $y\to\infty$, the Coulomb singularity dominates, exciting free relative motion with $\Delta=q^2$:
\begin{equation}
K\simeq\frac1{8\pi}\int\frac{d^3q}{(2\pi)^3}\Bigl(\frac{4\pi}{q^2}\Bigr)^2\frac{q^2}{q^4+y^2}=(2y)^{-3/2}.
\end{equation}
The asymptotes cross at $y_*=K_0^{-2/3}/2\approx3.9$.

\paragraph{Li$^+$ and the series.}
For the model density at $Z=3$, exchange is $-5Z/8=-1.875$ hartree. Second-order correlation is $-K_0\approx-0.0466$ hartree, independent of $Z$. Their ratio, $8K_0/(5Z)$, is 2.5\% here and falls below 1\% for $Z>7.4$. The crossover energies grow as $Z^2$; for Li$^+$, $Z^2/b_*$ corresponds to 91.8 eV and $Z^2y_*$ to about 950 eV.